\section{Voltage pull-in of a parallel-plate actuator with a dielectric layer}

A conducting plate held by a spring above a fixed electrode is drawn towards that electrode when a voltage is applied between the two. The restoring force grows linearly with the displacement, while the attraction at fixed voltage grows as the inverse square of the remaining electrical gap. From these two forces we derive the rest positions of the plate, the voltage at which the stable one disappears, and the condition under which a dielectric layer on the electrode stops the plate before this happens. We then apply the results to the self-test of an accelerometer.

\subsection{Premises and conventions}

\begin{enumerate}
\item The movable plate and the fixed electrode are rigid, flat, parallel conductors that face each other over an area $A$. The plate has mass $m$ and translates along its normal without tilting. Its displacement $x$ is measured from the position in which the spring is relaxed and is positive towards the fixed electrode.
\item The fixed electrode carries a linear, homogeneous, insulating layer of thickness $t_d>0$ and relative permittivity $\varepsilon_r\ge 1$. There is no free charge in the layer or on its exposed surface. Between this surface and the plate lies an air gap of width $g-x$, whose permittivity is taken as that of vacuum, $\varepsilon_0$. SI units are used.
\item The electric field is taken to be electrostatic, normal to the plates and uniform within each of the two media over the area $A$, and zero outside that area.
\item An ideal source holds the plate at the potential $V\ge 0$ relative to the fixed electrode, and $V$ is the whole electrostatic potential difference across air and layer.
\item The suspension exerts the force $-kx$ with constant $k>0$, and motion is opposed by a damping force $-b\dot x$ with $b>0$.
\item The surface of the layer is a rigid stop, so that $x\le g$. The stop can push on the plate but cannot pull on it, absorbs its velocity on impact, and exchanges no charge with it.
\item The voltage is changed quasi-statically: the plate follows a stable rest position as long as that position exists, and otherwise moves at fixed $V$ until it finds another.
\end{enumerate}

No other force acts until a constant acceleration is added in Section~\ref{sec:accel}.

\subsection{Field and capacitance}

Let $Q$ be the charge on the plate. By Gauss's law the electric displacement just outside the plate has the magnitude $Q/A$. Since the surface of the layer carries no free charge, the normal component of the displacement is continuous there, and it has the same value inside the layer. The fields in the air and in the dielectric are therefore
\begin{equation}
E_a=\frac{Q}{\varepsilon_0A},\qquad E_d=\frac{Q}{\varepsilon_0\varepsilon_rA}.
\label{eq:fields}
\end{equation}
The voltage is the line integral of the field from one conductor to the other,
\begin{equation}
V=E_a\,(g-x)+E_d\,t_d=\frac{Q}{\varepsilon_0A}\left(g-x+\frac{t_d}{\varepsilon_r}\right).
\label{eq:voltage}
\end{equation}
The layer thus enters as an additional air gap of width $t_d/\varepsilon_r$. We define this equivalent thickness $\delta$ and the electrical gap $G$ of the undeflected plate by
\begin{equation}
\delta=\frac{t_d}{\varepsilon_r},\qquad G=g+\delta .
\label{eq:G}
\end{equation}
The capacitance $C=Q/V$ is then
\begin{equation}
C(x)=\frac{\varepsilon_0A}{G-x}.
\label{eq:C}
\end{equation}
The two lengths $G$ and $g$ play different parts: $G$ fixes the electrostatics, and $g$ limits the travel. Because $G-x\ge\delta>0$, the capacitance is finite at every accessible position, contact included.

The energy stored in the field is the sum of the energy densities of the two media, each multiplied by its volume. With Eqs.~\eqref{eq:fields} and \eqref{eq:voltage},
\begin{equation}
W=\tfrac12\varepsilon_0E_a^2\,A(g-x)+\tfrac12\varepsilon_0\varepsilon_rE_d^2\,At_d
=\frac{Q^2(G-x)}{2\varepsilon_0A}=\tfrac12CV^2 .
\label{eq:W}
\end{equation}

\subsection{Force and potential energy at fixed voltage}

Let the plate move by $dx$ while the source holds $V$ constant. The charge changes by $dQ=V\,dC$, so the source does the work $V\,dQ=V^2\,dC$. Part of this work raises the field energy by $dW=\tfrac12V^2\,dC$, and the rest is the work $F\,dx$ that the electrostatic force $F$ does on the plate. Conservation of energy reads
\begin{equation}
V^2\,dC=\tfrac12V^2\,dC+F\,dx ,
\end{equation}
and hence
\begin{equation}
F(x)=\tfrac12V^2\frac{dC}{dx}=\frac{\varepsilon_0AV^2}{2(G-x)^2}.
\label{eq:F}
\end{equation}
The force is directed towards the fixed electrode. By Eq.~\eqref{eq:voltage} the field in the air is $E_a=V/(G-x)$, so that $F=\tfrac12\varepsilon_0E_a^2A$: the energy balance agrees with the Maxwell stress on the surface of a conductor.

The net static force $F-kx$ is the negative derivative of
\begin{equation}
U(x)=\tfrac12kx^2-\tfrac12C(x)V^2=\tfrac12kx^2-\frac{\varepsilon_0AV^2}{2(G-x)}.
\label{eq:U}
\end{equation}
The electrical term is negative because $U$ includes the source: it is the sum of the field energy $\tfrac12CV^2$ and the energy $-QV=-CV^2$ of the source after it has delivered the charge $Q$.

Away from the stop the equation of motion is
\begin{equation}
m\ddot x+b\dot x=-U'(x),
\label{eq:motion}
\end{equation}
where a prime denotes the derivative with respect to the argument. Multiplication by $\dot x$ gives
\begin{equation}
\frac{d}{dt}\left(\tfrac12m\dot x^2+U\right)=-b\dot x^2\le 0 .
\label{eq:lyapunov}
\end{equation}
A rest position satisfies $U'=0$. If $U''>0$ there, it is a strict local minimum of $U$. A plate released close to it cannot climb out of the well, by Eq.~\eqref{eq:lyapunov}, and loses energy until it is at rest at the bottom, so the position is stable. If $U''<0$, a small deviation proportional to $e^{pt}$ obeys $mp^2+bp+U''=0$. The product of the two roots, $U''/m$, is negative, so one root is positive and the position is unstable. The sign of $U''$ therefore decides stability, whatever the values of $m$ and $b$.

\subsection{Rest positions and their stability}

Introduce the dimensionless displacement, load and travel
\begin{equation}
\xi=\frac{x}{G},\qquad \lambda=\frac{\varepsilon_0AV^2}{2kG^3},\qquad \gamma=\frac{g}{G}.
\label{eq:scaled}
\end{equation}
The accessible range is $\xi\le\gamma$, with $0<\gamma<1$. We first find the rest positions on the larger range $\xi<1$ and impose the stop afterwards. Writing $U=kG^2u$, we have
\begin{equation}
u(\xi)=\frac{\xi^2}{2}-\frac{\lambda}{1-\xi},\qquad
u'(\xi)=\xi-\frac{\lambda}{(1-\xi)^2}=\frac{f(\xi)-\lambda}{(1-\xi)^2},
\label{eq:u}
\end{equation}
where
\begin{equation}
f(\xi)=\xi(1-\xi)^2 .
\label{eq:f}
\end{equation}
The net force points towards the electrode where $f<\lambda$ and away from it where $f>\lambda$. The rest positions are the solutions of
\begin{equation}
f(\xi)=\lambda .
\label{eq:equil}
\end{equation}
None of them is negative, because $f<0$ for $\xi<0$ whereas $\lambda\ge0$. The derivative of $f$ is
\begin{equation}
f'(\xi)=(1-\xi)^2-2\xi(1-\xi)=(1-\xi)(1-3\xi).
\label{eq:fprime}
\end{equation}
Hence $f$ rises monotonically from zero at $\xi=0$ to its maximum $f(1/3)=4/27$ and then falls monotonically to zero at $\xi=1$. For $0<\lambda<4/27$, Eq.~\eqref{eq:equil} has two solutions in this range, $\xi_s<1/3<\xi_u$. They merge at $\xi=1/3$ when $\lambda=4/27$, and for larger $\lambda$ there is none.

To classify the solutions, differentiate Eq.~\eqref{eq:u} once more at fixed $\lambda$, which gives $u''=1-2\lambda/(1-\xi)^3$, and eliminate $\lambda$ with Eq.~\eqref{eq:equil}. The effective stiffness $k_{\mathrm{eff}}=U''=ku''$ at a rest position is
\begin{equation}
k_{\mathrm{eff}}=k\left(1-\frac{2\xi}{1-\xi}\right)=k\,\frac{1-3\xi}{1-\xi}=k\,\frac{G-3x}{G-x}.
\label{eq:keff}
\end{equation}
The gradient of the electrostatic force subtracts from the stiffness of the spring. The difference is positive for $\xi<1/3$ and negative for $1/3<\xi<1$, so $\xi_s$ is stable and $\xi_u$ is unstable. A plate that starts at $x=0$ with $V=0$ follows $\xi_s$ as the voltage rises.

\subsection{The pull-in point}

The stable branch ends at $\xi=1/3$, $\lambda=4/27$, where $k_{\mathrm{eff}}$ vanishes. Restoring the dimensions with Eq.~\eqref{eq:scaled} gives the pull-in displacement and the pull-in voltage,
\begin{equation}
x_{\mathrm{PI}}=\frac{G}{3}=\frac13\left(g+\frac{t_d}{\varepsilon_r}\right),\qquad
V_{\mathrm{PI}}=\sqrt{\frac{8kG^3}{27\varepsilon_0A}} .
\label{eq:PI}
\end{equation}
The displacement is independent of $k$ and $A$. At a given air gap, the layer raises $V_{\mathrm{PI}}$ by the factor $(G/g)^{3/2}$ over its value for $t_d\to0$.

At the pull-in point the second derivative leaves stability undecided. It is settled by the identity
\begin{equation}
\frac{4}{27}-f(\xi)=\left(\xi-\frac13\right)^2\left(\frac43-\xi\right),
\label{eq:factor}
\end{equation}
which follows on expanding both sides. For $\lambda=4/27$, Eqs.~\eqref{eq:u} and \eqref{eq:factor} show that the net force points towards the electrode on both sides of $\xi=1/3$. The point is an inflection of $U$, and a plate displaced from it towards the electrode does not return.

For $\lambda>4/27$ the net force at every position $0\le\xi\le\gamma$ is at least $F_0=kG(\lambda-4/27)>0$, because $f\le4/27$ and $(1-\xi)^2\le1$ there. Integration of Eq.~\eqref{eq:motion} with this bound shows that a plate starting from rest has a velocity of at least $(F_0/b)(1-e^{-bt/m})$. It therefore reaches the stop in a finite time. This loss of the stable rest position, followed by motion to the stop with no further rise in voltage, is called pull-in.

The rest positions below pull-in can be written in closed form. Put $v=V/V_{\mathrm{PI}}$, so that $\lambda=4v^2/27$, and substitute $\xi=\tfrac43\sin^2\theta$, which maps $0\le\theta<\pi/3$ one to one onto $0\le\xi<1$. The triple-angle formula $\sin3\theta=3\sin\theta-4\sin^3\theta$ gives
\begin{equation}
f=\frac{4}{27}\sin^2\theta\,\bigl(3-4\sin^2\theta\bigr)^2=\frac{4}{27}\sin^2 3\theta .
\end{equation}
Equation~\eqref{eq:equil} becomes $\sin3\theta=v$. For $0<v\le1$ its solutions are $3\theta=\arcsin v$ and $3\theta=\pi-\arcsin v$, whence
\begin{equation}
\xi_s=\frac43\sin^2\!\left(\frac{\arcsin v}{3}\right),\qquad
\xi_u=\frac43\sin^2\!\left(\frac{\pi-\arcsin v}{3}\right).
\label{eq:roots}
\end{equation}
At $v=1$ both equal $\tfrac43\sin^2(\pi/6)=1/3$, in agreement with Eq.~\eqref{eq:PI}.

\subsection{The stop: pull-in or continuous touchdown}

We now impose $x\le g$. A plate at rest on the layer has the electrical gap $\delta$, and the stop must supply the reaction
\begin{equation}
N=F(g)-kg=\frac{\varepsilon_0AV^2}{2\delta^2}-kg .
\label{eq:N}
\end{equation}
Since the stop cannot pull, contact can persist when $N\ge0$, that is, when $V\ge V_c$ with
\begin{equation}
V_c=\delta\sqrt{\frac{2kg}{\varepsilon_0A}} .
\label{eq:Vc}
\end{equation}
For $V>V_c$ we have $U'(g)=-N<0$, so $U$ rises when the plate is lifted and contact is a stable state. In scaled form the voltage $V_c$ corresponds to $\lambda=f(\gamma)$, and therefore
\begin{equation}
\left(\frac{V_c}{V_{\mathrm{PI}}}\right)^2=\frac{27}{4}f(\gamma)=\frac{27g\delta^2}{4G^3}\le1 .
\label{eq:ratio}
\end{equation}
By Eq.~\eqref{eq:factor}, the inequality is strict unless $\gamma=1/3$. The behaviour of the actuator depends on whether the pull-in point lies within the travel, which is the condition
\begin{equation}
\frac{G}{3}<g\quad\Longleftrightarrow\quad \delta<2g\quad\Longleftrightarrow\quad t_d<2\varepsilon_rg .
\label{eq:criterion}
\end{equation}

\paragraph{Thin layer, $\delta<2g$.} Here $\gamma>1/3$, and the whole stable branch is accessible. As the voltage rises, the plate moves continuously to $G/3$. Just above $V_{\mathrm{PI}}$ it crosses the remaining air gap $g-G/3=(2g-\delta)/3$ and comes to rest on the layer. When the voltage is lowered again, the plate stays in contact as long as $V\ge V_c$. For $V_c<V<V_{\mathrm{PI}}$ we have $f(\gamma)<\lambda<4/27$, which places $\xi_u$ between $1/3$ and $\gamma$. There are then two stable states, $\xi_s$ and contact, separated by the maximum of $U$ at $\xi_u$. For $V<V_c$ we have $\lambda<f(\gamma)$, so $f>\lambda$ throughout $\xi_s<\xi\le\gamma$. The plate leaves the stop and, by Eq.~\eqref{eq:lyapunov}, settles at $\xi_s$, the one remaining minimum. Thus $V_c$ is the release voltage, and the displacement shows hysteresis between $V_c$ and $V_{\mathrm{PI}}$.

\paragraph{Thick layer, $\delta>2g$.} Here $G/3>g$, or $\gamma<1/3$, and $f$ increases over the whole travel. Each voltage below $V_c$ has one rest position, which is stable and moves continuously to the stop as $V$ approaches $V_c$. By Eq.~\eqref{eq:keff} the stiffness on arrival is
\begin{equation}
k_{\mathrm{eff}}(g)=k\,\frac{\delta-2g}{\delta}>0 .
\label{eq:kcontact}
\end{equation}
The plate touches down at $V_c$ without pull-in, and it retraces the same curve when the voltage is lowered. The point given by Eq.~\eqref{eq:PI} lies beyond the stop and is not reached.

\paragraph{Boundary, $\delta=2g$.} The stiffness vanishes just as the plate arrives at the stop, and $V_c=V_{\mathrm{PI}}$. Both the length of the jump and the width of the hysteresis loop are zero.

\subsection{Constant acceleration and self-test}
\label{sec:accel}

Let the plate be the proof mass of an accelerometer. In the frame of the chip it feels an additional force $ma$, where $a$ is the component along $+x$ of the gravitational acceleration minus the acceleration of the chip. We take $a$ to be constant, or to vary quasi-statically in the sense of premise 7. At zero voltage the mass rests at
\begin{equation}
x_0=\frac{ma}{k},
\label{eq:x0}
\end{equation}
and we require $x_0<g$. The potential energy gains the term $-max$. With $y=x-x_0$, completing the square gives
\begin{equation}
U-max=\tfrac12ky^2-\frac{\varepsilon_0AV^2}{2\,[(G-x_0)-y]}-\tfrac12kx_0^2 .
\end{equation}
Apart from a constant this is Eq.~\eqref{eq:U} with $G$ replaced by $G-x_0$, and the stop lies at $y=g-x_0$. The preceding results carry over with these two replacements and with $\delta$ unchanged. Provided that $\delta<2(g-x_0)$, pull-in occurs at $y=(G-x_0)/3$, that is, at
\begin{equation}
x_{\mathrm{PI}}(a)=\frac{G+2x_0}{3},\qquad
V_{\mathrm{PI}}(a)=V_{\mathrm{PI}}\left(1-\frac{x_0}{G}\right)^{3/2}.
\label{eq:PIa}
\end{equation}
Here and below, $V_{\mathrm{PI}}$ without an argument, and with it $v$, refers to $a=0$.

A positive $a$, for which the force $ma$ points towards the electrode, thus lowers the pull-in voltage. At a fixed voltage with $0<v<1$, setting $V_{\mathrm{PI}}(a)=V$ gives $x_0=G(1-v^{2/3})$, so that pull-in is triggered by the acceleration
\begin{equation}
a_*=\frac{kG}{m}\left(1-v^{2/3}\right).
\label{eq:astar}
\end{equation}
The mass is then at $x=G(1-\tfrac23v^{2/3})$. This position lies short of the stop, as Eq.~\eqref{eq:astar} requires, when $\tfrac23Gv^{2/3}>\delta$.

In a self-test, a voltage deflects the mass in place of an acceleration. We define the equivalent acceleration $a_{\mathrm{st}}$ as the one that would produce, at zero voltage, the displacement that the test voltage produces at $a=0$. Equations~\eqref{eq:x0} and \eqref{eq:roots} give, for a mass that is clear of the stop,
\begin{equation}
a_{\mathrm{st}}=\frac{kG}{m}\,\xi_s=\frac{4kG}{3m}\sin^2\!\left(\frac{\arcsin v}{3}\right).
\label{eq:ast}
\end{equation}
For small loads, iteration of $\xi=\lambda/(1-\xi)^2$ yields $\xi_s=\lambda+2\lambda^2+O(\lambda^3)$, and so
\begin{equation}
a_{\mathrm{st}}=\frac{\varepsilon_0AV^2}{2mG^2}\left[1+\frac{8}{27}v^2+O(v^4)\right].
\label{eq:astseries}
\end{equation}
The prefactor is the force on the undeflected plate divided by its mass, and the bracket accounts for the narrowing of the gap. For a thin layer, the stability condition $\xi_s<1/3$ bounds the signal that a static self-test can produce:
\begin{equation}
a_{\mathrm{st}}<\frac{kG}{3m}.
\label{eq:astmax}
\end{equation}
Finally, differentiating the force balance $kx-F(x)=ma$ with respect to $a$ at fixed voltage gives $dx/da=m/k_{\mathrm{eff}}$. While the test voltage is on, the response to a small acceleration about $a=0$ is therefore larger than at zero voltage by the factor $k/k_{\mathrm{eff}}$, with $k_{\mathrm{eff}}$ from Eq.~\eqref{eq:keff}.

\subsection{Numerical illustration: a silicon proof mass}

Consider a model accelerometer that obeys the premises above. Its dimensions, its mass and the permittivity of its layer are assumed, round parameters, so the results are those of the model. The proof mass is $m$ = 3 × 10⁻⁸ kg and faces a square self-test electrode of side 500 $\mu$m across an air gap $g$ = 2 $\mu$m. The electrode carries a layer with $t_d$ = 0.4 $\mu$m and $\varepsilon_r$ = 4. The mass hangs on four silicon beams of assumed length $L$ = 300 $\mu$m, width $w$ = 10 $\mu$m and thickness $h$ = 4 $\mu$m, the thickness being measured along the direction of motion. We treat each as an Euler--Bernoulli beam along a $\langle100\rangle$ axis, free of axial force, clamped at the frame and held at zero slope at the mass.

Under uniaxial stress along a cube axis, with longitudinal strain $e_1$ and equal transverse strains $e_2$, the vanishing of the transverse stress requires $C_{12}e_1+(C_{11}+C_{12})e_2=0$. The longitudinal stress is $C_{11}e_1+2C_{12}e_2=Ye_1$, so Young's modulus is
\begin{equation}
Y=C_{11}-\frac{2C_{12}^2}{C_{11}+C_{12}} .
\end{equation}
The compiled values for silicon (Oses 2018), $C_{11}$ = 165.64 GPa and $C_{12}$ = 63.94 GPa, give $Y$ = 130 GPa.

A beam loaded at its end has a deflection $z(s)$ that is cubic in the distance $s$ from the frame, and the end conditions select $z=x(3s^2/L^2-2s^3/L^3)$. With the second moment of area $I=wh^3/12$, its bending energy is
\begin{equation}
\frac{YI}{2}\int_0^L\bigl[z''(s)\bigr]^2\,ds=\frac{6YIx^2}{L^3}=\frac{Ywh^3}{2L^3}\,x^2 .
\end{equation}
Equating the energy of four beams to $\tfrac12kx^2$ gives $k=4Ywh^3/L^3$, which is 12.3 N/m.

The layer has the equivalent thickness $\delta$ = 0.100 $\mu$m, so the electrical gap is $G$ = 2.10 $\mu$m. Continuous touchdown would require $t_d$ to be at least $2\varepsilon_rg$ = 16 $\mu$m. The assumed layer is thinner, condition~\eqref{eq:criterion} holds, and the mass pulls in. By Eq.~\eqref{eq:PI} it does so at $x_{\mathrm{PI}}$ = 0.700 $\mu$m and $V_{\mathrm{PI}}$ = 3.91 V, and it then crosses the remaining 1.30 $\mu$m of air. By Eq.~\eqref{eq:Vc} it is released at $V_c$ = 0.472 V. The bound~\eqref{eq:astmax} on the static self-test signal is 288 m/s$^2$.

Let the test voltage be 2 V, so that $v$ = 0.512. Equation~\eqref{eq:roots} gives a displacement of 88.8 nm, and Eq.~\eqref{eq:ast} gives the equivalent acceleration $a_{\mathrm{st}}$ = 36.5 m/s$^2$, compared with 33.5 m/s$^2$ from the leading term of Eq.~\eqref{eq:astseries}. The stiffness falls to $k_{\mathrm{eff}}/k$ = 0.912, so the response to a small acceleration is multiplied by 1.10.

At this voltage $\tfrac23Gv^{2/3}$ = 0.896 $\mu$m exceeds $\delta$, and Eq.~\eqref{eq:astar} applies: a slow rise of $a$ to $a_*$ = 311 m/s$^2$ pulls the mass in during the test. The test voltage lies between $V_c$ and $V_{\mathrm{PI}}$, where contact is a stable state at $a=0$. A mass pulled in during the test therefore stays on the layer after $a$ has returned to zero, until the voltage is lowered below 0.472 V.